# Plasma atomic layer etching of silicon: response of etch depth and synergy

## Question

A silicon surface is etched in cycles of two separate steps:

1. **Modification:** chlorination for a time $t_1$.
2. **Removal:** bombardment for a time $t_2$ with ions of energy $E$ and flux $J$.

Baseline: $t_1$ = 2 s, $t_2$ = 20 s, $E$ = 50 eV, $J$ = 10¹⁵ cm⁻² s⁻¹.

One condition is changed at a time, each time from the baseline:

1. $t_1$ is doubled.
2. $t_2$ is halved.
3. $t_2$ is doubled.
4. $E$ is lowered to 40 eV.
5. $E$ is raised to 70 eV.
6. $E$ is lowered to 15 eV.

What happens to the etch per cycle (EPC) and to the synergy $S$? Which energies give complete removal without sputtering, and how does the ion dose shift them?

## Model

**Coverage.** $\theta$ is the modified fraction of the surface layer, $0\le\theta\le1$. A full layer holds $N$ silicon atoms per area, equivalent to a silicon thickness $h$. Coverage does not change between steps.

**Kinetics.** Both steps are first order:

$$\dot\theta=k_1(1-\theta)\ \text{(modification)},\qquad \dot\theta=-k_2\theta\ \text{(removal)}.$$

**Ion yields.** All ions have the same energy. With silicon atoms removed per ion as the yield,

$$Y_m=p\left(\sqrt{E/E_m}-1\right),\qquad Y_b=q\left(\sqrt{E/E_b}-1\right),$$

for modified and bulk silicon, each set to zero below its threshold. This is the law $Y\propto\sqrt E-\sqrt{E_{th}}$ with a dimensionless prefactor. The rate constant is $k_2=JY_m/N$. With the dose $\Phi=Jt_2$,

$$k_2t_2=\frac{\Phi Y_m}{N}.$$

**Single-step losses.** Chlorination alone removes $\alpha=rt_1$. Ions alone sputter $\beta=h\Phi Y_b/N$. Both depths add to the EPC and leave $\theta$ unaffected.

All parameters in this table are assumed, so the numerical results belong to the model.

| Assumed parameter | Value |
|---|---|
| layer thickness $h$ | 0.5 nm |
| atoms per area $N$ | 2.5 × 10¹⁵ cm⁻² |
| modification rate $k_1$ | 1 s⁻¹ |
| spontaneous etch rate $r$ | 0.005 nm/s |
| threshold, modified silicon $E_m$ | 20 eV |
| threshold, bulk silicon $E_b$ | 60 eV |
| yield prefactor $p$ | 0.7 |
| yield prefactor $q$ | 0.4 |

## Periodic state

Write $a=e^{-k_1t_1}$ and $b=e^{-k_2t_2}$. Let $\theta_1$ be the coverage after modification. Removal leaves $b\theta_1$, and the next modification leaves $1-a(1-b\theta_1)$. Periodicity requires

$$\theta_1=1-a+ab\,\theta_1\quad\Rightarrow\quad \theta_1=\frac{1-a}{1-ab}.$$

A deviation from this value is multiplied by $ab$ in each cycle. At baseline $ab$ = 0.00522, so the periodic state is approached.

The removal step takes away the fraction $F=\theta_1(1-b)$ of a layer. Hence

$$\boxed{\mathrm{EPC}=hF+\alpha+\beta,\qquad F=\frac{(1-a)(1-b)}{1-ab}}$$

Synergy is the share of the EPC that the separate steps do not supply:

$$S=\frac{\mathrm{EPC}-\alpha-\beta}{\mathrm{EPC}}=\frac{1}{1+(\alpha+\beta)/(hF)}.$$

At baseline $E<E_b$, so $\beta=0$. The model gives EPC = 0.428 nm and $S$ = 0.977.

## Rules for prediction

**Reciprocal rule.** Putting the terms over a common denominator confirms

$$\frac1F=\frac1{1-a}+\frac1{1-b}-1.$$

Each step contributes its own term. A change in one step leaves the other term alone.

**Ceilings.** For $a,b>0$ the rule gives $F<1-a$ and $F<1-b$. A longer modification approaches $1-b$; a larger ion dose approaches $1-a$.

**Diminishing returns.** With $x=k_1t_1$,

$$\frac{\partial F}{\partial x}=\frac{a(1-b)^2}{(1-ab)^2}>0.$$

This slope falls as $x$ grows, because $a$ falls. $F$ is therefore increasing and concave in $x$. By the symmetry of $F$ in $a$ and $b$, the same holds for $y=k_2t_2$.

**Synergy rule.** $S$ rises when $hF$ grows by a larger factor than $\alpha+\beta$, and falls when it grows by a smaller one.

## Change 1: modification time doubled

**Reasoning.** $a$ becomes $a^2$, and $1/F$ falls by

$$\frac1{1-a}-\frac1{1-a^2}=\frac{a}{1-a^2}.$$

EPC rises. But $\alpha$ doubles, while $F$ less than doubles: it is concave and starts from zero. So $S$ falls. The synergistic depth stays below $h(1-b)$ = 0.481 nm.

**Calculation.** $1/F$ falls by 0.138. EPC rises to 0.492 nm, a gain of 15.1 percent. $S$ falls to 0.959. More depth per cycle comes with less synergy.

## Change 2: removal time halved

**Reasoning.** $b$ becomes $\sqrt b$, and $1/F$ rises by

$$\frac1{1-\sqrt b}-\frac1{1-b}=\frac{\sqrt b}{1-b}.$$

EPC falls. Concavity limits the loss: $F$ keeps more than half its value. Since $\alpha$ is unchanged and $\beta=0$, $S$ falls too.

**Calculation.** $1/F$ rises by 0.204. EPC falls to 0.367 nm, a loss of 14.2 percent. $S$ becomes 0.9727, against 0.9766 at baseline.

## Change 3: removal time doubled

**Reasoning.** $b$ becomes $b^2$, so $1/F$ falls by $b/(1-b^2)$. EPC and $S$ rise. The ceiling $h(1-a)$ leaves room for less than 0.0145 nm of extra depth.

**Calculation.** EPC rises to 0.442 nm, a gain of 3.26 percent. This is smaller than the loss in change 2. $S$ becomes 0.9774.

Doubling $J$ at fixed $t_2$ has the same effect, because $k_2t_2$ and $\beta$ depend on these two quantities through $\Phi=Jt_2$.

## Change 4: ion energy lowered to 40 eV

**Reasoning.** The removal exponent falls, $b$ rises, and EPC falls. The threshold amplifies the change in the exponent:

$$\frac{d\ln y}{d\ln E}=\frac{\sqrt E}{2(\sqrt E-\sqrt{E_m})},$$

which exceeds 1 for $E_m<E<4E_m$. Saturation then damps the effect on $F$:

$$\frac{d\ln F}{d\ln E}=\frac{b(1-a)}{(1-b)(1-ab)}\;\frac{p\Phi}{2N}\sqrt{\frac{E}{E_m}}.$$

At baseline the first sensitivity is 1.36 and the second is 0.155. The tangent at baseline predicts that $F$ loses 3.09 percent. The loss must be larger: $y$ is concave in $E$ above $E_m$, and $F$ is increasing and concave in $y$, so $F(E)$ lies below its tangent.

With $\alpha$ fixed and $\beta=0$, $S$ falls.

**Calculation.** $F$ loses 5.44 percent. EPC falls to 0.405 nm, and $S$ becomes 0.9753.

## Change 5: ion energy raised to 70 eV

**Reasoning.** Two effects raise the EPC:

- $b$ falls, but the gain in $hF$ is capped by the same ceiling as in change 3.
- $E$ passes $E_b$, so sputtering begins. Its depth grows in proportion to dose and has no ceiling in this model.

EPC rises. If $\beta$ exceeds the small gain in $hF$, most of the added depth is sputtered. $S$ falls because $\alpha+\beta$ grows by a larger factor than $hF$.

**Calculation.** $hF$ gains 0.0117 nm, while $\beta$ = 0.128 nm. EPC rises to 0.568 nm, a gain of 32.7 percent. $S$ falls to 0.757. The larger EPC is mainly lost selectivity between modified and bulk silicon.

## Change 6: ion energy lowered to 15 eV

**Reasoning.** Now $E<E_m$, so $k_2=0$ and $b=1$. Hence $F=0$: the surface stays chlorinated, and further cycles remove no modified layer.

**Calculation.** EPC = $\alpha$ = 0.0100 nm, and $S=0$.

## Energy window and ion dose

An exponential leaves a nonzero remainder at finite dose. “Complete removal” therefore needs a tolerance: at most a fraction $\varepsilon$ = 0.05 of the modified sites may survive the removal step. The condition $b\le\varepsilon$ reads

$$\frac{p\Phi}{N}\left(\sqrt{E/E_m}-1\right)\ge\ln\frac1\varepsilon.$$

Absence of sputtering requires $E\le E_b$. Together,

$$\boxed{E_m\left[1+\frac{N\ln(1/\varepsilon)}{p\Phi}\right]^2\le E\le E_b}$$

The lower edge lies above $E_m$ at finite dose. The allowed range is thus a dose-dependent part of the interval between the thresholds.

**Reasoning.** A larger dose lowers the lower edge and leaves the upper one fixed. A smaller dose narrows the window until it closes at

$$\Phi_{min}=\frac{N\ln(1/\varepsilon)}{p\left(\sqrt{E_b/E_m}-1\right)}.$$

**Calculation.** $\Phi_{min}$ = 1.46 × 10¹⁶ cm⁻².

| Ion dose | Lower edge (eV) | Upper edge (eV) | Window |
|---|---|---|---|
| halved | 85.7 | 60 | empty |
| baseline | 47.1 | 60 | open |
| doubled | 32.1 | 60 | open, wider |

The baseline energy lies inside its window. The energy of change 4 lies below that window, but inside the one for doubled dose. With halved dose, no energy meets both conditions: raising $E$ to complete the removal starts sputtering first.

Inside the window $\beta=0$, yet $S<1$, because chlorination alone still removes $\alpha$.

## Summary of responses

| Change | $F$ | EPC (nm) | $S$ | EPC | $S$ |
|---|---|---|---|---|---|
| baseline | 0.836 | 0.428 | 0.9766 | – | – |
| 1: $t_1$ doubled | 0.944 | 0.492 | 0.9594 | up | down |
| 2: $t_2$ halved | 0.714 | 0.367 | 0.9727 | down | down |
| 3: $t_2$ doubled | 0.864 | 0.442 | 0.9774 | up | up |
| 4: $E$ = 40 eV | 0.790 | 0.405 | 0.9753 | down | down |
| 5: $E$ = 70 eV | 0.859 | 0.568 | 0.7566 | up | down |
| 6: $E$ = 15 eV | 0 | 0.0100 | 0 | down | down |

Changes 1, 3 and 5 all raise the EPC, but $S$ rises in change 3 alone among them. A larger EPC therefore does not by itself show a higher synergy.